**Ramp breakdown voltages from constant-stress life: a numerical test**

The program tests that a linear ramp V = Rt from zero gives Weibull breakdown voltages with slope (n+1)β and scale V63 = [(n+1)Rτ0V0ⁿ]^(1/(n+1)). Here n is the voltage exponent of life, β the constant-stress Weibull slope, τ0 the 63% life at voltage V0, and R the ramp rate. It carries the failed fraction through short holds by inverting the constant-stress distribution, and asserts that the resulting slope and scale agree with the formulas for two different pairs of n and β. For n = 44 and β = 1.3 the output shows a slope of 58.50 and V63 = 3.7147 V. Separate random populations of 200,000 devices give a slope ratio of 44.89, and the program asserts agreement with n+1 = 45 to within 1%. Further assertions cover the ramp-rate dependence, the equivalent hold, the damage window, a late start, a staircase, an exponential life law, a rule without damage memory and the WKB exponent. The effects of series resistance, self-heating and a temperature error are computed and printed as estimates, without assertions of their own.

## Check in Python

```python
# Result under test: if constant-voltage breakdown times are Weibull with slope
# beta and scale tau(V) = tau0*(V/V0)**(-n), and damage is cumulative, then a
# linear ramp V = R*t from zero gives Weibull breakdown voltages with slope
# beta*(n+1) and scale V63 = ((n+1)*R*tau0*V0**n)**(1/(n+1)).
# H denotes the cumulative hazard -ln(1-F), F being the failed fraction.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq

n, beta = 44.0, 1.3          # rough values for a 2 nm silicon dioxide gate
V0, tau0, R = 3.0, 1000.0, 1.0   # V, s, V/s


def power_life(v, exponent=n):
    return tau0 * (v / V0) ** (-exponent)


def ramp_hazard(life, rate=R, start=0.0, stop=4.0, shape=beta, step=1e-3):
    """Carry the failed fraction through short holds at rising voltage.

    At each hold the equivalent age is found by inverting the
    constant-stress distribution; no ramp formula is used."""
    edges = np.linspace(start, stop, round((stop - start) / step) + 1)
    dwell = (edges[1] - edges[0]) / rate
    failed, volts, hazard = 0.0, [], []
    for low, high in zip(edges[:-1], edges[1:]):
        tau = float(life(0.5 * (low + high)))
        age = tau * (-math.log1p(-failed)) ** (1 / shape)
        failed = -math.expm1(-((age + dwell) / tau) ** shape)
        if failed > 1 - 1e-6:
            break
        volts.append(high)
        hazard.append(-math.log1p(-failed))
    return np.array(volts), np.array(hazard)


def volt_at(volts, hazard, level):
    return float(np.interp(math.log(level), np.log(hazard), volts))


def local_slope(volts, hazard, v):
    return float(np.interp(v, volts, np.gradient(np.log(hazard), np.log(volts))))


def fitted_slope(volts, hazard):
    use = (hazard > 1e-4) & (hazard < 5)
    return float(np.polyfit(np.log(volts[use]), np.log(hazard[use]), 1)[0])


# Main result against the marched population
slope = beta * (n + 1)
V63 = ((n + 1) * R * tau0 * V0**n) ** (1 / (n + 1))
v, H = ramp_hazard(power_life)
slope_march, V63_march = fitted_slope(v, H), volt_at(v, H, 1.0)
assert abs(slope_march / slope - 1) < 1e-4
assert abs(V63_march / V63 - 1) < 1e-5

# A very different exponent and slope, at a slower ramp
n2, beta2, R2 = 3.0, 0.7, 0.01
v2, H2 = ramp_hazard(lambda x: power_life(x, n2), R2, stop=12.0, shape=beta2)
slope2 = fitted_slope(v2, H2)
V63_2 = ((n2 + 1) * R2 * tau0 * V0**n2) ** (1 / (n2 + 1))
assert abs(slope2 / (beta2 * (n2 + 1)) - 1) < 1e-3
assert abs(volt_at(v2, H2, 1.0) / V63_2 - 1) < 1e-4

# Ramp-rate dependence, equivalent hold and damage window
v_slow, H_slow = ramp_hazard(power_life, rate=0.1 * R)
V63_slow = volt_at(v_slow, H_slow, 1.0)
assert abs(math.log(V63_march / V63_slow) * (n + 1) / math.log(10) - 1) < 1e-3
hold = V63 / ((n + 1) * R)
assert abs(power_life(V63_march) / hold - 1) < 1e-3
window = V63_march - volt_at(v, H, 0.5**beta)
assert abs(window / (V63 * (1 - 2 ** (-1 / (n + 1)))) - 1) < 1e-2

# Independent random populations under constant stress and under the ramp
def likelihood_slope(sample):
    y = np.log(sample / sample.max())

    def score(k):
        w = np.exp(k * y)
        return (w @ y) / w.sum() - 1 / k - y.mean()
    return brentq(score, 0.1, 500.0)


rng = np.random.default_rng(7)
devices = 200000
grid = np.linspace(1e-3, 4.4, 8800)
damage = cumulative_trapezoid(1 / (R * power_life(grid)), grid, initial=0.0)
times = tau0 * rng.weibull(beta, devices)
breaks = np.interp(rng.weibull(beta, devices), damage, grid)
mc_time, mc_volt = likelihood_slope(times), likelihood_slope(breaks)
# four standard errors of the ratio are about 1 percent; n and n+1 differ by 2
assert abs(mc_volt / mc_time / (n + 1) - 1) < 0.01

# Rule without damage memory: hazard taken at clock time
def memoryless(v_end):
    return quad(lambda t: beta * t ** (beta - 1) / power_life(R * t) ** beta,
                0.1 / R, v_end / R, epsabs=0, epsrel=1e-9)[0]


V63_nomem = V63 * (n + 1) ** (-(beta - 1) / slope)
assert abs(memoryless(V63_nomem) - 1) < 1e-6
slope_nomem = math.log(memoryless(3.8) / memoryless(3.5)) / math.log(3.8 / 3.5)
assert abs(slope_nomem / slope - 1) < 1e-6

# Late start of the ramp
late = 3.5
v_late, H_late = ramp_hazard(power_life, start=late)
slope_late = local_slope(v_late, H_late, V63)
assert abs(slope_late * (1 - (late / V63) ** (n + 1)) / slope - 1) < 2e-3

# Exponential law with the same life and local exponent at V0
gamma = n / V0
v_exp, H_exp = ramp_hazard(lambda x: tau0 * math.exp(-gamma * (x - V0)))
V63_exp = volt_at(v_exp, H_exp, 1.0)
slope_exp = local_slope(v_exp, H_exp, V63_exp)
assert abs(slope_exp / (beta * gamma * V63_exp
                        / (1 - math.exp(-gamma * V63_exp))) - 1) < 1e-3

# Staircase in place of a smooth ramp
stair = 0.02
levels = stair * np.arange(1, 201)
H_stair = np.cumsum(stair / R / power_life(levels)) ** beta
V63_stair = volt_at(levels, H_stair, 1.0)
slope_stair = local_slope(levels, H_stair, V63_stair)
assert abs((V63 - V63_stair) - stair / 2) < 0.05 * stair

# Tunnelling current, with depletion of the polysilicon gate (SI units)
thick, barrier, mass = 2e-9, 3.1, 0.4 * const.m_e
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
poly_doping, area, R_series = 1e26, 1e-10, 100.0
depl = eps_ox**2 / (2 * const.e * eps_si * poly_doping)


def oxide_field(vg):
    return (-thick + np.sqrt(thick**2 + 4 * depl * vg)) / (2 * depl)


def wkb_exponent(field):
    rest = np.maximum(barrier - field * thick, 0.0)
    return (4 * math.sqrt(2 * mass * const.e) / (3 * const.hbar * field)
            * (barrier**1.5 - rest**1.5))


def current_density(vg):
    field = oxide_field(vg)
    front = const.e**2 * const.m_e / (8 * math.pi * const.h * barrier * mass)
    return front * field**2 * np.exp(-wkb_exponent(field))


field63 = float(oxide_field(V63))
reach = min(thick, barrier / field63)
action = 2 * quad(lambda x: math.sqrt(max(
    2 * mass * const.e * (barrier - field63 * x), 0.0)) / const.hbar
    * 1e-9, 0, reach, epsabs=0)[0] * 1e9
assert abs(action / wkb_exponent(field63) - 1) < 1e-6
J63 = float(current_density(V63))
I63 = J63 * area

inner = np.linspace(0.01, 4.2, 4191)
series = []
for factor in (1, 10):
    outer = inner + factor * current_density(inner) * area * R_series
    vs, Hs = ramp_hazard(lambda x: power_life(np.interp(x, outer, inner)))
    V_s = volt_at(vs, Hs, 1.0)
    series.append((factor, V_s - V63, local_slope(vs, Hs, V_s)))

# Temperature: self-heating of a disc on silicon, and a 10 K error
T, Ea, kappa = 398.0, 0.8, 100.0
radius = math.sqrt(area / math.pi)
heating = I63 * V63 / (4 * kappa * radius)
kB = const.k / const.e


def life_factor(dT):
    return math.exp(-Ea / kB * (1 / T - 1 / (T + dT)))


shift10 = V63 * (life_factor(10.0) ** (1 / (n + 1)) - 1)

print(f"voltage exponent n: {n:.0f}")
print(f"constant-stress Weibull slope beta: {beta:.2f}")
print(f"reference voltage V0: {V0:.2f} V; 63% life there: {tau0:.0f} s")
print(f"ramp rate R: {R:.2f} V/s")
print(f"ramp slope, formula: {slope:.2f}; marched: {slope_march:.3f}")
print(f"V63, formula: {V63:.4f} V; marched: {V63_march:.4f} V")
for F in (0.01, 0.99):
    level = -math.log1p(-F)
    print(f"F={F:.2f}: time at V0 {tau0 * level ** (1 / beta):.1f} s,"
          f" ramp voltage {volt_at(v, H, level):.4f} V")
print(f"equivalent hold at V63: {hold:.4f} s")
print(f"ramp time to V63: {V63 / R:.3f} s")
print(f"last half of damage falls within: {1e3 * window:.1f} mV")
print(f"V63 at one tenth of the ramp rate: {V63_slow:.4f} V")
print(f"second case: n {n2:.0f}, beta {beta2:.1f}, rate {R2:.2f} V/s")
print(f"second case marched slope: {slope2:.4f}; V63 {V63_2:.3f} V")
print(f"random devices per population: {devices}")
print(f"fitted slopes: time {mc_time:.4f}, voltage {mc_volt:.3f}")
print(f"ratio of fitted slopes: {mc_volt / mc_time:.2f}")
print(f"no damage memory: slope {slope_nomem:.2f}, V63 {V63_nomem:.4f} V")
print(f"damage below 3.0 V, share at V63: {(3.0 / V63) ** (n + 1):.2e}")
print(f"damage below {late} V, share at V63: {(late / V63) ** (n + 1):.4f}")
print(f"ramp started at {late} V: local slope at V63 {slope_late:.2f}")
print(f"exponential law gamma: {gamma:.3f} 1/V")
print(f"exponential law: V63 {V63_exp:.4f} V, local slope {slope_exp:.2f}")
print(f"staircase step: {1e3 * stair:.0f} mV")
print(f"staircase: V63 {V63_stair:.4f} V, local slope {slope_stair:.2f}")
print(f"oxide thickness: {thick * 1e9:.1f} nm; barrier {barrier:.1f} eV")
print(f"tunnelling mass: {mass / const.m_e:.2f} electron masses")
print(f"polysilicon doping: {poly_doping * 1e-6:.1e} cm^-3")
print(f"oxide field at V63: {field63 * 1e-8:.2f} MV/cm")
print(f"oxide voltage at V63: {field63 * thick:.3f} V")
print(f"polysilicon drop at V63: {V63 - field63 * thick:.3f} V")
print(f"WKB exponent at V63: {wkb_exponent(field63):.2f}")
print(f"tunnelling current density at V63: {J63 * 1e-4:.1f} A/cm2")
print(f"gate area: {area * 1e12:.0f} um2; series resistance {R_series:.0f} ohm")
print(f"gate current at V63: {I63 * 1e6:.1f} uA")
for factor, dV, s in series:
    print(f"series drop, current x{factor}: V63 shift {1e3 * dV:.2f} mV,"
          f" local slope {s:.2f}")
print(f"temperature: {T:.0f} K; activation energy {Ea:.1f} eV")
print(f"silicon thermal conductivity: {kappa:.0f} W/(m K)")
print(f"self-heating at V63: {heating:.3f} K")
print(f"life change by self-heating: {100 * (life_factor(heating) - 1):.2f} %")
print(f"life factor for 10 K hotter: {life_factor(10.0):.3f}")
print(f"V63 shift for 10 K hotter: {1e3 * shift10:.1f} mV")
print("verified")
```

Output:

```
voltage exponent n: 44
constant-stress Weibull slope beta: 1.30
reference voltage V0: 3.00 V; 63% life there: 1000 s
ramp rate R: 1.00 V/s
ramp slope, formula: 58.50; marched: 58.500
V63, formula: 3.7147 V; marched: 3.7147 V
F=0.01: time at V0 29.1 s, ramp voltage 3.4338 V
F=0.99: time at V0 3237.3 s, ramp voltage 3.8129 V
equivalent hold at V63: 0.0825 s
ramp time to V63: 3.715 s
last half of damage falls within: 56.8 mV
V63 at one tenth of the ramp rate: 3.5294 V
second case: n 3, beta 0.7, rate 0.01 V/s
second case marched slope: 2.8000; V63 5.733 V
random devices per population: 200000
fitted slopes: time 1.3037, voltage 58.521
ratio of fitted slopes: 44.89
no damage memory: slope 58.50, V63 3.6429 V
damage below 3.0 V, share at V63: 6.67e-05
damage below 3.5 V, share at V63: 0.0686
ramp started at 3.5 V: local slope at V63 62.81
exponential law gamma: 14.667 1/V
exponential law: V63 3.6541 V, local slope 69.67
staircase step: 20 mV
staircase: V63 3.7049 V, local slope 58.35
oxide thickness: 2.0 nm; barrier 3.1 eV
tunnelling mass: 0.40 electron masses
polysilicon doping: 1.0e+20 cm^-3
oxide field at V63: 14.70 MV/cm
oxide voltage at V63: 2.939 V
polysilicon drop at V63: 0.776 V
WKB exponent at V63: 15.86
tunnelling current density at V63: 34.9 A/cm2
gate area: 100 um2; series resistance 100 ohm
gate current at V63: 34.9 uA
series drop, current x1: V63 shift 2.83 mV, local slope 58.10
series drop, current x10: V63 shift 28.13 mV, local slope 54.80
temperature: 398 K; activation energy 0.8 eV
silicon thermal conductivity: 100 W/(m K)
self-heating at V63: 0.057 K
life change by self-heating: -0.34 %
life factor for 10 K hotter: 0.565
V63 shift for 10 K hotter: -46.9 mV
verified
```
